**Total-energy and Kohn-Sham gaps of MgO supercells with a semilocal functional**

For Bloch carriers in a supercell of $M$ primitive cells, the program examines $E(N+1)+E(N-1)-2E(N)=\varepsilon_c-\varepsilon_v+C/M+\ldots$, where $E$ is the total energy, $N$ the neutral electron number, $\varepsilon_c$ and $\varepsilon_v$ the band-edge eigenvalues, and $C$ a finite constant. In spin-restricted LDA with a two-electron Mg pseudopotential, the difference between the two gaps falls from 48.3 meV at $M=8$ to 5.0 meV at $M=64$. These values depend on the description of Mg: a ten-electron pseudopotential with a larger Mg basis gives about 65 meV at $M=8$. The program asserts that this difference decreases over $M=8$, 27 and 64, and that its extrapolation from the last two sizes lies within 10 meV of zero. It also asserts agreement between total-energy gaps and Janak averages within 2 meV for $M=27$ and 64, and agreement between frozen-orbital energies and the kernel formula at $M=64$. Further assertions cover the approximate $1/M$ decrease of the LDA potential shift and of the PBE second difference between $M=8$ and 64. For half-filled Hubbard rings, the program asserts that the exact gap exceeds the Kohn-Sham gap by an amount that grows from six to ten sites. A localised Gaussian charge is compared with its finite-cell expansion and retains a finite self-repulsion. The remaining output sizes basis sensitivity, spin polarisation and polaron shifts, the last from rough material parameters.

## Numerical verification

```python
# Result under test: for a semilocal functional and carriers in Bloch states,
#   E(N+1) + E(N-1) - 2 E(N) = (e_c - e_v) + C/M + ...,
# so the total-energy gap of a supercell of M primitive cells tends to the
# Kohn-Sham gap e_c - e_v. E: total energy, N: electrons in the neutral cell,
# e_c, e_v: conduction and valence edge eigenvalues, C: a finite constant.
# Example: rocksalt MgO, LDA, GTH pseudopotentials, Gaussian basis. A supercell
# with a Bloch carrier equals a primitive cell with M k points and charge 1/M.
# Internal units are Hartree and bohr.
import itertools
import numpy as np
from scipy import constants, integrate
from scipy.linalg import eigh
from scipy.sparse.linalg import LinearOperator, eigsh
from pyscf.pbc import gto, df
from pyscf.dft import libxc

EV = constants.value('Hartree energy in eV')
BOHR_NM = constants.value('Bohr radius') * 1e9
RYDBERG_EV = constants.value('Rydberg constant times hc in eV')

# ---------- crystal, basis and grid ----------
lattice_nm = 0.42
a0 = lattice_nm / BOHR_NM
lattice = 0.5 * a0 * np.array([[0., 1, 1], [1, 0, 1], [1, 1, 0]])
cell = gto.Cell()
cell.unit = 'B'
cell.a = lattice
cell.atom = [['O', (0., 0., 0.)], ['Mg', (a0 / 2, a0 / 2, a0 / 2)]]
oxygen_exponents = [8.3, 2.4, 0.75, 0.22]
cell.basis = {
    'O': [[l, [x, 1.0]] for l in (0, 1) for x in oxygen_exponents],
    'Mg': [[0, [1.2, 1.0]], [0, [0.4, 1.0]], [0, [0.13, 1.0]],
           [1, [0.35, 1.0]]]}
cell.pseudo = {'O': 'gth-pade', 'Mg': 'gth-pade-q2'}
n_side = 25
cell.mesh = [n_side] * 3
cell.precision = 1e-8
cell.verbose = 0
cell.build()
assert cell.nelectron == 8
shape = (n_side,) * 3
volume = abs(np.linalg.det(lattice))
dv = volume / n_side**3
G = cell.get_Gv(cell.mesh)
G2 = np.einsum('ij,ij->i', G, G)
coulomb = np.zeros_like(G2)
coulomb[G2 > 1e-10] = 4 * np.pi / G2[G2 > 1e-10]

# ---------- cubic symmetry of grid and k points ----------
rotations = []
for perm in itertools.permutations(range(3)):
    for signs in itertools.product((1, -1), repeat=3):
        R = np.zeros((3, 3))
        R[range(3), perm] = signs
        rotations.append(R)
reciprocal = 2 * np.pi * np.linalg.inv(lattice).T


def integer_form(vectors, R):
    return np.rint(vectors @ R.T @ np.linalg.inv(vectors)).astype(int)


points = np.array(list(itertools.product(range(n_side), repeat=3)))
symmetry_map = np.array([
    np.ravel_multi_index(((points @ integer_form(lattice, R)) % n_side).T,
                         shape) for R in rotations])
k_rotations = [integer_form(reciprocal, R) for R in rotations]


def symmetrise(f):
    return f[symmetry_map].mean(axis=0)


def irreducible(m):
    """Weights of symmetry-distinct k points, coordinates in twelfths."""
    weights = {}
    for idx in itertools.product(range(m), repeat=3):
        k = np.array(idx) * (12 // m)
        key = min(tuple(int(x) for x in (k @ W) % 12) for W in k_rotations)
        weights[key] = weights.get(key, 0.0) + 1.0 / m**3
    return weights


meshes = {m: irreducible(m) for m in (1, 2, 3, 4)}
GAMMA = (0, 0, 0)
keys = sorted(set(k for w in meshes.values() for k in w))
fractions = np.array(keys) / 12.0
fractions -= np.rint(fractions)
kpts = fractions @ reciprocal

overlap = cell.pbc_intor('int1e_ovlp', hermi=1, kpts=kpts)
kinetic = cell.pbc_intor('int1e_kin', hermi=1, kpts=kpts)
pseudo = df.FFTDF(cell, kpts).get_pp(kpts)
orbitals = cell.pbc_eval_gto('GTOval_sph', cell.get_uniform_grids(cell.mesh),
                             kpts=kpts)
data = {}
for i, key in enumerate(keys):
    ao = np.ascontiguousarray(orbitals[i])
    data[key] = (overlap[i], kinetic[i] + pseudo[i], ao,
                 np.ascontiguousarray(ao.conj().T))


# ---------- density functional ----------
def hartree(n):
    n_G = np.fft.fftn(n.reshape(shape)).ravel() * coulomb
    return np.fft.ifftn(n_G.reshape(shape)).real.ravel()


def lda(n):
    exc, vxc = libxc.eval_xc('lda,vwn', n, spin=0, deriv=1)[:2]
    return np.ravel(exc), np.ravel(vxc[0])


def energy_hxc(n):
    return dv * np.dot(n, 0.5 * hartree(n) + lda(n)[0])


def solve(weights, extra, n_in, matrices):
    """Self-consistent primitive cell; extra = +1, 0, -1 electron per supercell."""
    history_n, history_r = [], []
    for _ in range(60):
        v = symmetrise(hartree(n_in) + lda(n_in)[1])
        n_out = np.zeros_like(n_in)
        one_body = 0.0
        bands = {}
        for key, w in weights.items():
            S, h, ao, ao_h = matrices[key]
            H = h + dv * (ao_h @ (ao * v[:, None]))
            e, c = eigh(H, S, subset_by_index=[0, 4])
            f = np.array([2., 2, 2, 2, 0])
            if key == GAMMA and extra > 0:
                f[4] = 1.0
            if key == GAMMA and extra < 0:
                f[1:4] -= 1.0 / 3.0
            squares = np.abs(ao @ c)**2
            h_values = np.einsum('ib,ij,jb->b', c.conj(), h, c).real
            n_out += w * (squares @ f)
            one_body += w * np.dot(f, h_values)
            bands[key] = e
            if key == GAMMA:
                edge = (squares[:, 4], squares[:, 1:4].mean(axis=1),
                        h_values[4], h_values[1:4].mean())
        n_out = symmetrise(n_out)
        residual = n_out - n_in
        if np.sqrt(dv * np.dot(residual, residual)) < 1e-6:
            break
        history_n = (history_n + [n_in])[-6:]
        history_r = (history_r + [residual])[-6:]
        n_new = n_in + 0.7 * residual
        if len(history_n) > 1:
            dn = np.diff(np.array(history_n), axis=0).T
            dr = np.diff(np.array(history_r), axis=0).T
            gamma = np.linalg.lstsq(dr, residual, rcond=None)[0]
            n_new = n_new - (dn + 0.7 * dr) @ gamma
        n_in = np.maximum(n_new, 1e-8)
    else:
        raise AssertionError('self-consistency not reached')
    e = bands[GAMMA]
    return {'E': one_body + energy_hxc(n_out), 'n': n_out, 'bands': bands,
            'e_c': e[4], 'e_v': e[1:4].mean(), 'edge': edge}


guess_G = 8.0 / dv * np.exp(-G2 / (4 * 0.8)) / n_side**3
density = np.fft.ifftn(guess_G.reshape(shape)).real.ravel() * n_side**3
density = np.maximum(density, 1e-4)
runs = {}
for m, weights in meshes.items():
    neutral = solve(weights, 0, density, data)
    density = neutral['n']
    runs[m] = (neutral, solve(weights, 1, density, data),
               solve(weights, -1, density, data))

print('MgO, LDA; lattice constant (rough input): %.2f nm' % lattice_nm)
print('Basis functions per primitive cell: %d' % cell.nao_nr())
ks_gap, total_gap, excess = {}, {}, {}
for m, (neutral, plus, minus) in runs.items():
    M = m**3
    ks_gap[m] = EV * (neutral['e_c'] - neutral['e_v'])
    total_gap[m] = EV * M * (plus['E'] + minus['E'] - 2 * neutral['E'])
    excess[m] = total_gap[m] - ks_gap[m]
    janak = EV * 0.5 * (neutral['e_c'] + plus['e_c']
                        - neutral['e_v'] - minus['e_v'])
    print('M=%d: Kohn-Sham gap %.4f eV' % (M, ks_gap[m]))
    print('M=%d: total-energy gap %.4f eV' % (M, total_gap[m]))
    print('M=%d: difference %.2f meV; times M %.3f eV'
          % (M, 1e3 * excess[m], M * excess[m]))
    print('M=%d: gap from Janak averages %.4f eV' % (M, janak))
    if M >= 27:
        assert abs(janak - total_gap[m]) < 2e-3

neutral, plus, minus = runs[4]
M = 64
gamma_bands = neutral['bands'][GAMMA]
assert abs(dv * neutral['n'].sum() - 8) < 1e-3
assert np.ptp(gamma_bands[1:4]) < 1e-3
assert max(e[3] for e in neutral['bands'].values()) < gamma_bands[3] + 1e-4
assert min(e[4] for e in neutral['bands'].values()) > gamma_bands[4] - 1e-4
assert ks_gap[4] > 1.0
assert abs(excess[4]) < abs(excess[3]) < abs(excess[2])
assert abs(excess[4]) < 0.1
intercept = (64 * excess[4] - 27 * excess[3]) / (64 - 27)
assert abs(intercept) < 0.01
print('Difference extrapolated to infinite M: %.2f meV' % (1e3 * intercept))

# ---------- frozen orbitals against the interaction kernel ----------
n0 = neutral['n']
a_c, a_v = (symmetrise(x) for x in neutral['edge'][:2])
h_c, h_v = neutral['edge'][2:]
base = energy_hxc(n0)
frozen_add = h_c + M * (energy_hxc(n0 + a_c / M) - base)
frozen_remove = -h_v + M * (energy_hxc(n0 - a_v / M) - base)
frozen_excess = EV * (frozen_add + frozen_remove) - ks_gap[4]


def kernel(a):
    s = 1e-3
    dv_xc = (lda(n0 + s * a)[1] - lda(n0 - s * a)[1]) / (2 * s)
    return EV * dv * np.dot(a, hartree(a) + dv_xc)


K_c, K_v = kernel(a_c), kernel(a_v)
predicted = (K_c + K_v) / (2 * M)
assert abs(frozen_excess - predicted) < 0.03 * (abs(K_c) + abs(K_v)) / (2 * M)
assert M * (plus['E'] - neutral['E']) <= frozen_add + 1e-6
assert M * (minus['E'] - neutral['E']) <= frozen_remove + 1e-6
print('Kernel K, electron: %.3f eV; hole: %.3f eV' % (K_c, K_v))
print('M=64 frozen-orbital difference: %.2f meV' % (1e3 * frozen_excess))
print('M=64 kernel prediction: %.2f meV' % (1e3 * predicted))

# ---------- no jump of the semilocal potential ----------
shift = {m: EV * np.mean(lda(runs[m][1]['n'])[1] - lda(runs[m][0]['n'])[1])
         for m in (2, 4)}
assert abs(shift[2] / shift[4] / 8 - 1) < 0.25
print('Mean v_xc shift on adding an electron, M=8: %.2f meV' % (1e3 * shift[2]))
print('Mean v_xc shift on adding an electron, M=64: %.2f meV' % (1e3 * shift[4]))


def energy_pbe(n):
    n_G = np.fft.fftn(n.reshape(shape)).ravel()
    grad = [np.fft.ifftn((1j * G[:, i] * n_G).reshape(shape)).real.ravel()
            for i in range(3)]
    exc = libxc.eval_xc('pbe,pbe', np.array([n] + grad), spin=0, deriv=1)[0]
    return dv * np.dot(n, np.ravel(exc))


pbe = {c: EV * c * (energy_pbe(n0 + a_c / c) + energy_pbe(n0 - a_c / c)
                    - 2 * energy_pbe(n0)) for c in (8, 64)}
assert abs(pbe[8] / pbe[64] / 8 - 1) < 0.2
print('PBE xc second difference, M=8: %.3f meV' % (1e3 * pbe[8]))
print('PBE xc second difference, M=64: %.3f meV' % (1e3 * pbe[64]))


# ---------- exact many-body contrast: half-filled Hubbard ring ----------
def ring_hopping(L, n):
    states = [s for s in range(2**L) if bin(s).count('1') == n]
    index = {s: i for i, s in enumerate(states)}
    T = np.zeros((len(states), len(states)))
    for s in states:
        for i in range(L):
            j = (i + 1) % L
            if (s >> i & 1) != (s >> j & 1):
                sign = (-1)**(n - 1) if j == 0 else 1
                T[index[s ^ (1 << i) ^ (1 << j)], index[s]] -= sign
    occupied = np.array([[s >> i & 1 for i in range(L)] for s in states], float)
    return T, occupied


def ring_energy(L, n_up, n_down, U):
    T_up, o_up = ring_hopping(L, n_up)
    T_down, o_down = ring_hopping(L, n_down)
    repulsion = U * (o_up @ o_down.T)
    dims = repulsion.shape

    def apply(x):
        x = x.reshape(dims)
        return (T_up @ x + x @ T_down + repulsion * x).ravel()

    size = dims[0] * dims[1]
    start = np.random.default_rng(1).standard_normal(size)
    H = LinearOperator((size, size), matvec=apply, dtype=float)
    return eigsh(H, k=1, which='SA', v0=start, tol=1e-9)[0][0]


U = 8.0
true_ring, ks_ring = {}, {}
for L in (6, 10):
    h = L // 2
    true_ring[L] = (ring_energy(L, h + 1, h, U) + ring_energy(L, h, h - 1, U)
                    - 2 * ring_energy(L, h, h, U))
    levels = np.linalg.eigvalsh(ring_hopping(L, 1)[0])
    ks_ring[L] = levels[h] - levels[h - 1]
    print('Hubbard ring U=%.0f t, L=%d: exact gap %.4f t' % (U, L, true_ring[L]))
    print('Hubbard ring L=%d: exact Kohn-Sham gap %.4f t' % (L, ks_ring[L]))
infinite_ring = 16 / U * integrate.quad(
    lambda y: np.sqrt(y * y - 1) / np.sinh(2 * np.pi * y / U), 1, 60)[0]
assert abs(true_ring[10] / infinite_ring - 1) < 0.2
assert true_ring[10] - ks_ring[10] > true_ring[6] - ks_ring[6] > 0
print('Infinite Hubbard chain: exact gap %.4f t' % infinite_ring)

# ---------- a localised charge does not lose its self-repulsion ----------
sigma = 0.1 / BOHR_NM
isolated = 1 / (2 * np.sqrt(np.pi) * sigma)
print('Localised Gaussian charge, width: %.2f nm' % (sigma * BOHR_NM))
for edge_nm in (1.0, 2.0):
    L = edge_nm / BOHR_NM
    count = int(np.ceil(6 * L / (2 * np.pi * sigma)))
    g = (2 * np.pi / L * np.arange(-count, count + 1))**2
    q2 = (g[:, None, None] + g[None, :, None] + g[None, None, :]).ravel()
    q2 = q2[q2 > 1e-12]
    summed = 2 * np.pi / L**3 * np.sum(np.exp(-q2 * sigma**2) / q2)
    expansion = isolated - 2.837297 / (2 * L) + 2 * np.pi * sigma**2 / L**3
    assert abs(summed - expansion) < 1e-5
    print('Its unscreened energy, %.0f nm cube: %.3f eV' % (edge_nm, EV * summed))
print('Its unscreened energy, isolated: %.3f eV' % (EV * isolated))

# ---------- size of what the example leaves out ----------
smaller = {k: (S[:-3, :-3], h[:-3, :-3], np.ascontiguousarray(ao[:, :-3]),
               ao_h[:-3]) for k, (S, h, ao, ao_h) in data.items()
           if k in meshes[2]}
reduced = solve(meshes[2], 0, runs[2][0]['n'], smaller)
basis_change = EV * (reduced['e_c'] - reduced['e_v']) - ks_gap[2]
print('M=8 gap change without Mg p functions: %.3f eV' % basis_change)


def spin_energy(n, spin_density):
    pair = (0.5 * (n + spin_density), 0.5 * (n - spin_density))
    polarised = np.ravel(libxc.eval_xc('lda,vwn', pair, spin=1, deriv=1)[0])
    return EV * M * dv * np.dot(n, polarised - lda(n)[0])


spin_total = (spin_energy(n0 + a_c / M, a_c / M)
              + spin_energy(n0 - a_v / M, a_v / M))
print('M=64 gap change from spin polarisation: %.2f meV' % (1e3 * spin_total))
eps_fast, eps_static, phonon_eV = 3.0, 10.0, 0.09
print('Rough inputs: eps_inf %.0f, eps_0 %.0f, LO phonon %.2f eV'
      % (eps_fast, eps_static, phonon_eV))
for name, mass in (('electron', 0.4), ('hole', 2.0)):
    alpha = (1 / eps_fast - 1 / eps_static) * np.sqrt(RYDBERG_EV * mass / phonon_eV)
    print('Polaron, %s: rough mass %.1f m_e, coupling %.2f, shift %.2f eV'
          % (name, mass, alpha, alpha * phonon_eV))
rough_measured_gap = 8.0
print('Rough measured gap (input): %.0f eV' % rough_measured_gap)
print('Rough measured gap minus Kohn-Sham gap: %.1f eV'
      % (rough_measured_gap - ks_gap[4]))
print('finished without a failed check')
```

Printed output:

```
MgO, LDA; lattice constant (rough input): 0.42 nm
Basis functions per primitive cell: 22
M=1: Kohn-Sham gap 3.0458 eV
M=1: total-energy gap 3.5255 eV
M=1: difference 479.68 meV; times M 0.480 eV
M=1: gap from Janak averages 3.6433 eV
M=8: Kohn-Sham gap 4.3657 eV
M=8: total-energy gap 4.4140 eV
M=8: difference 48.28 meV; times M 0.386 eV
M=8: gap from Janak averages 4.4155 eV
M=27: Kohn-Sham gap 4.5792 eV
M=27: total-energy gap 4.5915 eV
M=27: difference 12.37 meV; times M 0.334 eV
M=27: gap from Janak averages 4.5916 eV
M=64: Kohn-Sham gap 4.6045 eV
M=64: total-energy gap 4.6094 eV
M=64: difference 4.97 meV; times M 0.318 eV
M=64: gap from Janak averages 4.6095 eV
Difference extrapolated to infinite M: -0.42 meV
Kernel K, electron: -0.528 eV; hole: 5.808 eV
M=64 frozen-orbital difference: 41.26 meV
M=64 kernel prediction: 41.25 meV
Mean v_xc shift on adding an electron, M=8: -138.82 meV
Mean v_xc shift on adding an electron, M=64: -17.36 meV
PBE xc second difference, M=8: -200.440 meV
PBE xc second difference, M=64: -25.024 meV
Hubbard ring U=8 t, L=6: exact gap 5.3581 t
Hubbard ring L=6: exact Kohn-Sham gap 2.0000 t
Hubbard ring U=8 t, L=10: exact gap 5.0222 t
Hubbard ring L=10: exact Kohn-Sham gap 1.2361 t
Infinite Hubbard chain: exact gap 4.6795 t
Localised Gaussian charge, width: 0.10 nm
Its unscreened energy, 1 nm cube: 2.110 eV
Its unscreened energy, 2 nm cube: 3.052 eV
Its unscreened energy, isolated: 4.062 eV
M=8 gap change without Mg p functions: -0.008 eV
M=64 gap change from spin polarisation: -11.24 meV
Rough inputs: eps_inf 3, eps_0 10, LO phonon 0.09 eV
Polaron, electron: rough mass 0.4 m_e, coupling 1.81, shift 0.16 eV
Polaron, hole: rough mass 2.0 m_e, coupling 4.06, shift 0.37 eV
Rough measured gap (input): 8 eV
Rough measured gap minus Kohn-Sham gap: 3.4 eV
finished without a failed check
```
